\section*{Nonlocal Band-to-Band Tunnelling on a One-Dimensional Band Profile}

\section{A current that a local rate cannot get right}

In a heavily doped p--n junction under reverse bias, filled valence states on the p side lie at the same energy as empty conduction states on the n side. In the example below, roughly ten nanometres of forbidden gap separate them. An electron that tunnels across leaves a hole where it started and appears as a conduction electron where it arrives. A device simulator needs the rate of this process and the two places where carriers are created.

The simplest scheme assigns to each point a pair generation rate $G(F)$ that depends on the local field alone and creates both carriers there. Consider a junction with gap $0.75$ eV, specified fully below. At zero bias this scheme, with the uniform-field rate derived in Section 5, predicts $2.5\times10^3$ A/cm$^2$. A junction in equilibrium carries no current, so something essential is missing.

Three faults can be separated. The local rate does not know whether the initial state is filled and the final state empty. It uses one field value, although the electron crosses a region where the field varies. And it creates an electron and a hole at one point, where their energies differ by the gap, although an elastic process supplies no such energy. All three are cured by following each energy $E$ from one band to the other.

\section{What an electron does inside the gap}

Let $x$ run from the p side to the n side, let $E_g=2\Delta$ be a constant gap, and let $U(x)$ be the midgap energy, so that $E_c=U+\Delta$ and $E_v=U-\Delta$. I assume that $U$ falls monotonically and define the force $F=-dU/dx\ge0$. With $F$ in eV/nm, a value of $0.1$ corresponds to $1$ MV/cm.

The band model is the isotropic two-band Hamiltonian
\begin{equation}
H=U+\Delta\,\beta+\hbar v\,\boldsymbol\alpha\cdot\mathbf k ,
\end{equation}
where the matrices $\beta,\alpha_x,\alpha_y,\alpha_z$ anticommute with one another and each squares to one. For constant $U$, squaring $H-U$ removes all cross terms. With $w=E-U$,
\begin{equation}
w^2=\Delta^2+(\hbar v)^2(k_x^2+k_\perp^2). \label{disp}
\end{equation}
Near the conduction edge, $w\approx\Delta+(\hbar v)^2k^2/(2\Delta)$. Equating the second term to $\hbar^2k^2/(2m)$ gives
\begin{equation}
(\hbar v)^2=\frac{\hbar^2\Delta}{m}=\frac{\hbar^2E_g}{2m}.
\end{equation}
The valence edge has the same mass with opposite curvature. Heavy holes are outside this model; below they enter the electrostatics but not the tunnelling.

For $k_\perp=0$ and $|w|<\Delta$, equation (\ref{disp}) requires $k_x=\pm i\kappa$ with
\begin{equation}
\kappa(x)=\frac{\sqrt{\Delta^2-w(x)^2}}{\hbar v}. \label{kappa}
\end{equation}
The decay vanishes at both band edges and is strongest at midgap. A one-band barrier would instead let $\kappa$ keep growing away from the conduction edge, and would never find the valence band.

Since $dw/dx=F\ge0$, the path at energy $E$ begins at $x_v$, where $w=-\Delta$ and hence $E=E_v$. It ends at $x_c$, where $w=+\Delta$ and $E=E_c$. If $U$ varies slowly, the amplitude falls by $e^{-S}$ and the transmission is
\begin{equation}
T\approx e^{-2S},\qquad S=\int_{x_v}^{x_c}\kappa\,dx .
\end{equation}

Decay alone does not fix the factor in front of the exponential. A uniform field does. Put $U=-Fx$ and $x=i\,\partial/\partial k$, where $k=k_x$. The equation $H\psi=E\psi$ becomes
\begin{equation}
iF\frac{\partial\psi}{\partial k}=(\hbar vk\,\sigma_x+\Delta\,\sigma_z-E)\psi .
\end{equation}
With $t=\hbar k/F$ this is a time-dependent two-level problem. The levels $\pm vFt$ cross at relative rate $2vF$ and are coupled by $\Delta$. The Landau--Zener formula gives the probability of changing from the lower to the upper adiabatic level, which here is the change of band:
\begin{equation}
T=\exp\!\left(-\frac{2\pi\Delta^2}{\hbar\,2vF}\right)=\exp\!\left(-\frac{\pi\Delta^2}{\hbar vF}\right). \label{lz}
\end{equation}
Section 5 shows that this equals $e^{-2S}$, so the prefactor is one in a uniform field. In other profiles a unit prefactor is an approximation, whose error is measured below for one profile.

\section{Transverse motion and occupation}

A junction is wide in the two transverse directions, and $\mathbf k_\perp$ is conserved. The combination $(\Delta\beta+\hbar v\,\boldsymbol\alpha_\perp\!\cdot\mathbf k_\perp)/M$, with
\begin{equation}
M=\sqrt{\Delta^2+(\hbar vk_\perp)^2},
\end{equation}
squares to one and anticommutes with $\alpha_x$. It therefore plays the part of $\beta$, and transverse motion merely replaces $\Delta$ by $M$. The barrier is higher and longer.

Repeating the path integral for each $k_\perp$ would be costly, but small $k_\perp$ dominate. The decay becomes $\kappa(k_\perp)=\sqrt{\kappa^2+k_\perp^2}$, whose derivative with respect to $k_\perp^2$ at $k_\perp=0$ is $1/(2\kappa)$. The end points also move, but the integrand vanishes there, so their motion contributes nothing at this order:
\begin{equation}
2S(k_\perp)\approx2S+Lk_\perp^2,\qquad L=\int_{x_v}^{x_c}\frac{dx}{\kappa}. \label{L}
\end{equation}

The state must also propagate in both neutral regions, where $U$ takes the values $U_L$ and $U_R$. Equation (\ref{disp}) with real $k_x$ demands $(\hbar vk_\perp)^2\le(E-U_{L,R})^2-\Delta^2$ on each side. The stricter condition sets the cutoff
\begin{equation}
k_m^2=\frac{\min\{(E-U_L)^2,(E-U_R)^2\}-\Delta^2}{(\hbar v)^2}.
\end{equation}
With $s=k_\perp^2$ and $d^2k_\perp=\pi\,ds$, the transverse sum per unit area is
\begin{equation}
\int\frac{d^2k_\perp}{(2\pi)^2}e^{-Lk_\perp^2}
=\frac1{4\pi}\int_0^{k_m^2}e^{-Ls}ds=\frac{1-e^{-Lk_m^2}}{4\pi L}.
\end{equation}

For one transverse state, the electrons arriving per unit time and energy number $(dk_x/2\pi)$ times the speed $|dE/dk_x|/\hbar$, divided by $dE$. The speed cancels and leaves $1/h$, or $2/h$ with spin. Transfer to the right needs a filled valence and an empty conduction state; the reverse needs the opposite. The transmission is the same both ways, so the net weight is
\begin{equation}
f_v(1-f_c)-f_c(1-f_v)=f_v-f_c .
\end{equation}
Here $f_v$ and $f_c$ are Fermi functions with the Fermi levels $E_{Fp}$ and $E_{Fn}=E_{Fp}-eV$ of the two neutral sides, and $V>0$ is reverse bias. The rate per area and energy is
\begin{equation}
N(E)=(f_v-f_c)\,\frac2h\,e^{-2S}\,\frac{1-e^{-Lk_m^2}}{4\pi L}. \label{N}
\end{equation}
At $V=0$ the bracket vanishes at every energy, which cures the first fault. For $eV\ll k_BT$ it becomes $eV(-\partial f/\partial E)$, so the current passes through zero linearly in $V$. Forward bias reverses its sign.

\section{From the integral to a mesh}

Let the profile be given at nodes $x_j$ and be linear between them. Direct sampling of the integrands on the nodes meets a difficulty: $1/\kappa$ diverges at both turning points, which generally fall between nodes. The divergence is integrable wherever $F\neq0$ at the turning point, but a sum of samples depends on how close a node happens to lie. At the edges of the energy window the turning point reaches a flat region and $L$ grows without bound; the rate stays finite there because $(1-e^{-Lk_m^2})/L\le k_m^2$.

Using $w$ as the variable removes it. On segment $j$ the slope $F_j=(w_{j+1}-w_j)/(x_{j+1}-x_j)$ is constant and $dx=dw/F_j$. Define
\begin{equation}
P(w)=\tfrac12\left[w\sqrt{\Delta^2-w^2}+\Delta^2\arcsin\frac w\Delta\right].
\end{equation}
Its derivative is
\begin{equation}
P'=\tfrac12\left[\sqrt{\Delta^2-w^2}+\frac{\Delta^2-w^2}{\sqrt{\Delta^2-w^2}}\right]=\sqrt{\Delta^2-w^2}.
\end{equation}
Hence
\begin{align}
S&=\sum_j\frac{P(\bar w_{j+1})-P(\bar w_j)}{\hbar v\,F_j},\label{Sm}\\
L&=\sum_j\frac{\hbar v}{F_j}\left[\arcsin\frac{\bar w_{j+1}}\Delta-\arcsin\frac{\bar w_j}\Delta\right],\label{Lm}
\end{align}
where $\bar w$ is $w$ clipped to $[-\Delta,\Delta]$. A segment outside the gap has equal clipped ends and adds nothing. A segment containing a turning point is cut at the right place. The slope $F_j$ must be computed from the unclipped values. Flat segments outside the gap are skipped; a flat segment inside it would need $\kappa\,\Delta x$ and $\Delta x/\kappa$ directly.

It remains to place the carriers. Electrons with energies in $dE$ leave the valence band in an interval of length $dx=dE/F(x_v)$ and enter the conduction band in one of length $dE/F(x_c)$. Therefore
\begin{equation}
G_p(x)=N(E_v(x))F(x),\qquad G_n(x)=N(E_c(x))F(x). \label{G}
\end{equation}
Each integrates over $x$ to $\int N\,dE$. The totals are equal, but the profiles are displaced.

This displacement has a consequence for current continuity. Let $\Phi_n$ and $\Phi_p$ be the particle fluxes towards $+x$ of electrons and holes, and $\Phi_t$ that of electrons in transit through the gap. In steady state, without other generation or recombination,
\begin{equation}
\Phi_n'=G_n,\qquad \Phi_p'=G_p,\qquad \Phi_t'=G_p-G_n ,
\end{equation}
because transit begins at $x_v$ and ends at $x_c$. The charge current $e(\Phi_p-\Phi_n-\Phi_t)$ then has zero derivative. Between the path ends the band currents alone do not add up to a constant; the tunnelling flux must be included. The reverse current density is
\begin{equation}
J=e\int N(E)\,dE .
\end{equation}

The complete procedure is as follows.
\begin{enumerate}
\item Take the window from $E_c$ in the neutral n region to $E_v$ in the neutral p region. If it is empty, the rate is zero. Otherwise divide it into bins of width $\delta E$.
\item At each bin centre form $w_j=E-U_j$. Find the segments that bracket $w=\mp\Delta$ and invert the linear relation there for $x_v$ and $x_c$.
\item Evaluate (\ref{Sm}), (\ref{Lm}) and (\ref{N}).
\item Deposit $R=N\,\delta E$ holes at $x_v$ and $R$ electrons at $x_c$, per area and time. For an end point $x_*=x_i+\theta a$ in a cell of width $a$, nodes $i$ and $i+1$ receive $(1-\theta)R$ and $\theta R$. Dividing by $a$ gives the volume rate on a uniform mesh.
\end{enumerate}
The weights add to one and their mean position is $(1-\theta)x_i+\theta x_{i+1}=x_*$. Number and mean position are thus preserved. Giving everything to the nearest node would preserve the number alone. A negative $N$, under forward bias, removes pairs by the same rule.

\section{When the local rate is right}

For constant $F$, $P(\Delta)-P(-\Delta)=\pi\Delta^2/2$ and the difference of arcsines is $\pi$. Thus
\begin{equation}
2S=\frac{\pi\Delta^2}{\hbar vF},\qquad L=\frac{\pi\hbar v}{F},
\end{equation}
in agreement with (\ref{lz}). Set $f_v-f_c=1$ and $Lk_m^2\gg1$. With $h=2\pi\hbar$, $G=NF$ becomes
\begin{equation}
G=\frac{1}{\pi\hbar}\,\frac{F}{4\pi^2\hbar v}\,F\,e^{-2S}
=\frac{F^2}{4\pi^3\hbar\,(\hbar v)}\exp\!\left(-\frac{\pi\Delta^2}{\hbar vF}\right). \label{local}
\end{equation}
This is the local rate used at the start. It holds when the field is uniform along the path, the initial states are full, the final states are empty and the cutoff is remote.

For $\Delta=0.375$ eV, $\hbar v=0.797$ eV nm and $1$ MV/cm, the exponent is $\pi(0.375)^2/(0.797\times0.1)=5.54$ and $T=3.91\times10^{-3}$. A slice-by-slice solution of the two-band wave equation on a long linear ramp gives the same three digits. Summing its transmissions over $k_\perp$ gives $G=6.02\times10^{29}$ cm$^{-3}$s$^{-1}$, against $6.01\times10^{29}$ from (\ref{local}).

\section{A reverse-biased tunnel diode}

The example has $E_g=0.75$ eV, $m=0.045\,m_0$, heavy-hole mass $0.45\,m_0$, relative permittivity $14$, abrupt doping of $5\times10^{18}$ cm$^{-3}$ on each side, $300$ K and $0.5$ V reverse bias. The neutral p-side valence edge is the energy zero.

Fermi--Dirac integrals over the bands, set equal to the doping, put the Fermi level $0.184$ eV above the conduction edge on the n side and $0.006$ eV above the valence edge on the p side. The total bending is
\begin{equation}
\phi=0.750+0.184-0.006+0.500=1.428\ \text{eV}.
\end{equation}
The depletion approximation with equal doping $N_d$ gives a triangular field of width $W$ and peak $F_0$. Its area is $\phi=F_0W/2$, and Gauss's law gives $F_0=e^2N_dW/(2\epsilon)$. Eliminating $F_0$ yields $W=\sqrt{4\epsilon\phi/(e^2N_d)}=29.7$ nm. Then $F_0=2\times1.428/29.7=0.096$ eV/nm, or $0.96$ MV/cm.

Take $E=-0.30$ eV. With more digits kept, $F_0=0.09606$ eV/nm and each depleted half has width $b=W/2=14.864$ nm. The potential is parabolic in the distance from its outer edge. The valence edge has fallen by $0.30$ eV at a distance $\sqrt{2b(0.30)/F_0}=9.635$ nm from the left edge, so $x_v=-5.23$ nm. The conduction edge lies $0.3778$ eV above its n-side value at $\sqrt{2b(0.3778)/F_0}=10.813$ nm from the right edge, so $x_c=4.05$ nm. On this $9.28$ nm path the segment sums give $S=3.329$, $e^{-2S}=1.28\times10^{-3}$ and $L=32.8$ nm$^2$. With $k_m^2=0.496$ nm$^{-2}$, $Lk_m^2=16$ and the cutoff is negligible. Thus
\begin{equation}
N=0.999\times\frac{4.836\times10^{14}\times1.2845\times10^{-3}}{4\pi\times32.76}
\approx1.51\times10^{9}\ \text{eV}^{-1}\text{s}^{-1}\text{nm}^{-2}.
\end{equation}

The second-order transverse sum can be tested by recomputing the action at every $k_\perp$. At $-0.30$ eV it is $2\%$ too large relative to that explicit sum. Only $0.02$ eV below the top of the window it is $3\%$ too large with the cutoff and $44\%$ too large without it. Both sums use the semiclassical action, so these figures test the expansion in $k_\perp$ and the cutoff, not the semiclassical step itself.

Integration over energy gives $J=7.8\times10^3$ A/cm$^2$. Quadrature on the continuous profile, instead of segments and bins, agrees within $0.02\%$. The deposited electrons and holes have mean positions $4.255$ and $-5.338$ nm, a separation of $9.59$ nm. The local scheme would put both at the same place and most of them near $x=0$, where the field peaks. The nonlocal scheme puts none there: $E_c(0)=0.75-0.714=0.036$ eV lies above the window, which runs from $-0.678$ to $0$ eV, and $E_v(0)=-0.714$ eV lies below it.

The two schemes also differ in their bias dependence. The difference combines several things the local rate ignores: occupation, the finite energy window, the transverse cutoff and the variation of the field along the path.
\begin{center}
\begin{tabular}{rrr}
reverse bias (V) & nonlocal $J$ (A/cm$^2$) & local $J$ (A/cm$^2$)\\
$-0.1$ & $-2.1$ & $1.4\times10^3$\\
$0$ & $0$ & $2.5\times10^3$\\
$0.1$ & $1.4\times10^2$ & $4.4\times10^3$\\
$0.3$ & $2.0\times10^3$ & $1.1\times10^4$\\
$0.5$ & $7.8\times10^3$ & $2.2\times10^4$
\end{tabular}
\end{center}
The local result is $32$ times the nonlocal one at $0.1$ V and still $2.9$ times at $0.5$ V. Under forward bias it even has the wrong sign. The table holds the tunnelling part alone; ordinary injection is absent. It also rests on the depletion profile, which is least reliable at low bias. Including mobile carriers in the Poisson equation lowers the nonlocal current at $0.1$ V from $1.4\times10^2$ to roughly $50$ A/cm$^2$, and its magnitude at $-0.1$ V from $2.1$ to roughly $0.2$ A/cm$^2$. The low-bias rows therefore show the contrast between the schemes, not quantitative predictions.

\section{How far the number can be trusted}

At $0.5$ V reverse bias the semiclassical step is a small source of error. Solving the two-band wave equation over the same profile and occupations, for all energies and transverse momenta, gives $7.6\times10^3$ A/cm$^2$. The algorithm is $3\%$ above it. About $2.5\%$ comes from the expansion in $k_\perp$ and only about $0.5\%$ from the semiclassical transmission with unit prefactor. The agreement is not uniform in energy: at $k_\perp=0$ and about $0.02$ to $0.03$ eV inside either edge of the window, $e^{-2S}$ is some $20\%$ below the wave transmission, but these energies carry little of the current at this bias. In a uniform field the unit prefactor holds even when $2S$ is of order one. In other profiles such agreement cannot be taken for granted there, nor when the field changes greatly within a decay length. At low bias the window is narrow and its edges weigh more: on the depletion profile the algorithm is $4\%$ below the wave equation at $0.1$ V, and at $-0.1$ V its magnitude is $18\%$ too small ($2.1$ against $2.6$ A/cm$^2$).

The profile matters more. A nonlinear Poisson solution with mobile carriers, at the same doping and bias, lowers the peak field from $0.961$ to $0.925$ MV/cm and the current to $0.63$ of its former value. (The printed $0.922$ MV/cm is a central difference across the cusp at the junction and therefore slightly low.) In (\ref{local}) the lower peak field alone would give about $0.74$, from $F^2$ and the exponential together, so the peak field by itself is not a sufficient guide to the change. On this profile the algorithm gives $4.9\times10^3$ A/cm$^2$ and the wave equation $4.8\times10^3$ A/cm$^2$, which is the better estimate within this band model.

The parameters are rough typical values for InGaAs lattice-matched to InP, a direct-gap material. Real junctions break several assumptions. Heavy doping narrows the gap: a reduction of $0.05$ eV, at fixed band velocity, doping and bias, multiplies the depletion-profile current by $2.3$. Raising the light masses by $10\%$ at fixed gap multiplies it by $0.71$. Uncertainties of this size alone can change the current by a factor of about two. Graded doping, traps, phonon-assisted paths, heavy-hole tunnelling and dopant disorder are left out and have not been sized.

Other omissions are small in this example. Transverse momentum moves an end point outward by $(M-\Delta)/F$, on average $0.35$ nm at the conduction end of the path above, whereas the scheme deposits at the $k_\perp=0$ point. At a rough drift speed of $10^7$ cm/s, the generated carriers carry $0.1\%$ of the dopant charge. A rough contact resistance of $10^{-7}\ \Omega\,$cm$^2$ drops $0.8$ mV. After tunnelling, a carrier within the window can gain at most $0.68$ eV above its band edge, less than the $0.75$ eV gap, so apart from thermal tails it cannot create a further pair by impact in this model. The margin is only $0.07$ eV, and the gap narrowing mentioned above would reduce it to about $0.01$ eV, less than $k_BT$, so this argument does not securely exclude impact ionization in a real junction.

The procedure needs changes when its premises change. A non-monotonic profile has several crossings at one energy, and each valence--conduction pair must be treated as a separate path; a well between them may also hold discrete levels, which (\ref{N}) does not describe. In a thin film one transverse direction is quantized, and the two-dimensional Gaussian integral must be replaced by a sum over subbands and a one-dimensional integral over the remaining transverse direction. In an indirect-gap material the direct path may not be the dominant one, and a phonon must supply the missing momentum. The printed values are collected in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
gap 0.75 eV, light mass 0.045 m0, heavy-hole mass 0.45 m0
relative permittivity 14.0, temperature 300.0 K, kT 0.02585 eV
doping each side 5.0e+18 cm^-3, reverse bias 0.5 V
hbar*v 0.7969 eV nm
n side: Fermi level above conduction edge 0.1837 eV
p side: Fermi level below valence edge -0.0059 eV
band bending 1.4278 eV, energy window 0.6778 eV
depletion width 29.73 nm
peak field, depletion profile 0.961 MV/cm
mesh spacing 0.0964 nm, energy bins 1500
path at E = -0.3 eV: x_v -5.229 nm, x_c 4.051 nm
  path length 9.279 nm, S 3.3287, exp(-2S) 1.2845e-03
  L 32.757 nm^2, km^2 0.4961 nm^-2
  occupation difference 0.99944
  N(E) 1.5082e+09 per eV s nm^2
uniform 1 MV/cm: T formula 3.9107e-03, wave equation 3.9104e-03
  G formula 6.0116e+29, wave 6.0238e+29 cm^-3 s^-1
Gaussian/explicit transverse sum at -0.3 eV: 1.0217
  at -0.02 eV: with cutoff 1.0314, without 1.4423
peak hole generation 1.045e+29 cm^-3 s^-1 at x = -4.14 nm
peak electron generation 1.054e+29 cm^-3 s^-1 at x = 4.05 nm
mean positions: holes -5.338 nm, electrons 4.255 nm
mean separation: deposited 9.593 nm, quadrature 9.592 nm
current density, algorithm 7.8142e+03 A/cm^2
current density, quadrature 7.8153e+03 A/cm^2
current density, wave equation 7.5889e+03 A/cm^2
algorithm/wave equation 1.0297
reverse bias (V), nonlocal J, local-field J (A/cm^2):
  -0.10   -2.137e+00    1.352e+03
   0.00    0.000e+00    2.538e+03
   0.10    1.357e+02    4.378e+03
   0.30    1.965e+03    1.081e+04
   0.50    7.814e+03    2.237e+04
peak field with mobile charge 0.922 MV/cm
J with mobile charge 4.9405e+03 A/cm^2, ratio 0.632
J ratio for gap lower by 0.05 eV 2.265
J ratio for light masses higher by 10 percent 0.708
mean endpoint shift from transverse momentum 0.348 nm
generated/dopant charge at 1e+07 cm/s: 9.75e-04
drop across 1e-07 ohm cm^2 contact 0.781 mV
largest band-edge energy gain after tunnelling 0.678 eV, gap 0.75 eV
\end{verbatim}
